# Temperature Slope of a Silicon Base-Emitter Voltage at Fixed Current: verification in Python

```python
"""Temperature slope of a silicon base-emitter voltage at fixed current.

Result under test, for I = I_s(T) [exp(V/Vt) - 1] with Vt = kT/q:
  dV/dT = V/T - (1-exp(-V/Vt)) [Eg - T dEg/dT + gamma Vt] / T
Eg: gap in eV (same number in volts); gamma = 4 - m, where the electron
mobility varies as T**(-m); I_s = q A D ni**2 / (Na W).
A: emitter area, D: diffusion constant, ni: intrinsic density,
Na: base doping, W: neutral base width. Lengths are in cm.
The reference side uses band integrals, a discretized diffusion equation,
root finding at fixed current and numerical differentiation.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = sc.e
k_ev = sc.k / sc.e
T0, V0 = 300.0, 0.65
# Rough typical silicon and device parameters
GAP_ZERO, VARSHNI_A, VARSHNI_B = 1.17, 4.73e-4, 636.0
MASS_E, MASS_H = 1.09, 1.15
MOBILITY, MOB_EXP = 700.0, 1.5
NA, WIDTH, AREA, LIFETIME = 1e17, 500e-7, 100e-8, 1e-6
GAMMA = 4.0 - MOB_EXP
# Rough parameters used only to size neglected effects
NARROWING, ACCEPTOR_LEVEL, ND, EPS_R = 0.010, 0.045, 1e19, 11.7
SERIES_R, SERIES_TC, THERMAL_R = 50.0, 3e-3, 1000.0


def gap(T):
    return GAP_ZERO - VARSHNI_A * T**2 / (T + VARSHNI_B)


def gap_slope(T):
    return -VARSHNI_A * T * (T + 2 * VARSHNI_B) / (T + VARSHNI_B)**2


def band_density(mass, T):
    return 2e-6 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5


def ni_squared(T):
    return (band_density(MASS_E, T) * band_density(MASS_H, T)
            * np.exp(-gap(T) / (k_ev * T)))


def diffusion(T):
    return MOBILITY * (T / T0)**(-MOB_EXP) * k_ev * T


def saturation_current(T):
    return q * AREA * diffusion(T) * ni_squared(T) / (NA * WIDTH)


def slope_formula(V, T):
    vt = k_ev * T
    bracket = gap(T) - T * gap_slope(T) + GAMMA * vt
    return V / T + np.expm1(-V / vt) * bracket / T


# ---- Reference side: carriers counted by integration over the bands ----
def count_carriers(mass, distance, T):
    """Carriers in a parabolic band whose edge lies distance (eV) from mu."""
    pref = (2 * mass * sc.m_e * q / sc.hbar**2)**1.5 / (2 * np.pi**2) * 1e-6

    def integrand(s):  # band energy = s**2 in eV
        return 2 * s**2 / (np.exp((s**2 + distance) / (k_ev * T)) + 1)
    return pref * quad(integrand, 0, np.sqrt(1.6), epsabs=0,
                       epsrel=1e-11, limit=200)[0]


@lru_cache(maxsize=None)
def ni_counted(T, gap_value):
    def imbalance(mu):
        return np.log(count_carriers(MASS_E, gap_value - mu, T)
                      / count_carriers(MASS_H, mu, T))
    mu = brentq(imbalance, 0.3 * gap_value, 0.7 * gap_value, xtol=1e-12)
    return np.sqrt(count_carriers(MASS_E, gap_value - mu, T)
                   * count_carriers(MASS_H, mu, T))


def ni_real(T):
    return ni_counted(T, gap(T))


def ni_frozen(T):
    return ni_counted(T0, gap(T0))


def ni_frozen_gap(T):
    return ni_counted(T, gap(T0))


def current_solved(V, T, ni=ni_real, cells=200):
    """Collector current from diffusion with recombination in the base."""
    h, D = WIDTH / cells, diffusion(T)
    edge = ni(T)**2 / NA * np.expm1(V / (k_ev * T))
    bands = np.ones((3, cells - 1))
    bands[1] = -2 - h**2 / (D * LIFETIME)
    rhs = np.zeros(cells - 1)
    rhs[0] = -1.0  # profile scaled to its value at the emitter edge
    profile = solve_banded((1, 1), bands, rhs)
    return q * AREA * D * edge * profile[-1] / h


def voltage_solved(current, T, ni=ni_real):
    return brentq(lambda V: np.log(current_solved(V, T, ni) / current),
                  1e-4, 1.1, xtol=1e-14)


def slope_solved(V, T, ni=ni_real, h=0.05):
    current = current_solved(V, T, ni)
    return (voltage_solved(current, T + h, ni)
            - voltage_solved(current, T - h, ni)) / (2 * h)


# ---- Tests of the ingredients ----
for T in (250.0, 300.0, 350.0):
    assert abs(ni_real(T)**2 / ni_squared(T) - 1) < 1e-6
    for V in (0.01, 0.3, V0):
        law = saturation_current(T) * np.expm1(V / (k_ev * T))
        assert abs(current_solved(V, T) / law - 1) < 1e-4
ni_growth = 0.5 * (3 / T0 + gap(T0) / (k_ev * T0**2)
                   - gap_slope(T0) / (k_ev * T0))
ni_growth_num = np.log(ni_real(T0 + 0.05) / ni_real(T0 - 0.05)) / 0.1
assert abs(ni_growth_num / ni_growth - 1) < 1e-5

# ---- Test of the slope, including a voltage below kT/q ----
for V, T in ((0.02, 300.0), (0.55, 300.0), (V0, 300.0), (0.75, 300.0),
             (V0, 250.0), (V0, 350.0)):
    assert abs(slope_solved(V, T) - slope_formula(V, T)) < 2e-7
slope = slope_formula(V0, T0)
slope_num = slope_solved(V0, T0)

# ---- Causes: freeze the intrinsic density, then only the gap ----
frozen_ni = slope_solved(V0, T0, ni_frozen)
assert abs(frozen_ni - (V0 / T0 - (1 - MOB_EXP) * k_ev)) < 2e-7
frozen_gap = slope_solved(V0, T0, ni_frozen_gap)
assert abs(frozen_gap - (V0 - gap(T0) - GAMMA * k_ev * T0) / T0) < 2e-7
assert frozen_ni > 0 > frozen_gap > slope

# ---- Consequences ----
I0 = current_solved(V0, T0)
V_decade = voltage_solved(10 * I0, T0)
decade_change = slope_solved(V_decade, T0) - slope_num
assert abs(decade_change - k_ev * np.log(10)) < 2e-7
current_growth = np.log(current_solved(V0, T0 + 0.05)
                        / current_solved(V0, T0 - 0.05)) / 0.1
assert abs(current_growth / (-slope / (k_ev * T0)) - 1) < 1e-4
V_warm = voltage_solved(I0, T0 + 10)
T_cold, T_hot = 233.15, 398.15
V_cold, V_hot = voltage_solved(I0, T_cold), voltage_solved(I0, T_hot)
for V, T in ((V_cold, T_cold), (V_hot, T_hot)):
    assert abs(slope_solved(V, T) - slope_formula(V, T)) < 2e-7


# ---- Sizes of neglected effects, with V = V0 at T0 in every case ----
def depletion_width(V, T):
    built_in = k_ev * T * np.log(NA * ND / ni_squared(T))
    return np.sqrt(2 * EPS_R * sc.epsilon_0 * 1e-2 * (built_in - V)
                   / (q * NA))


def extended_current(V, T, effects):
    vt, holes, width = k_ev * T, NA, WIDTH
    product = ni_squared(T)
    nv = band_density(MASS_H, T)
    if "narrowing" in effects:
        product *= np.exp(NARROWING / vt)
    if "ionization" in effects:
        K = nv / 4 * np.exp(-ACCEPTOR_LEVEL / vt)
        holes = 2 * K * NA / (K + np.sqrt(K**2 + 4 * K * NA))
    if "degeneracy" in effects:
        product *= 1 - holes / (2**1.5 * nv)
    if "depletion" in effects:
        width += depletion_width(V0, T0) - depletion_width(V, T)
    driven = product * np.exp(V / vt)
    electrons = driven / holes
    if "injection" in effects:
        electrons = 2 * driven / (holes + np.sqrt(holes**2 + 4 * driven))
    return q * AREA * diffusion(T) * electrons / width


def extended_slope(effects, h=0.05):
    target = extended_current(V0, T0, effects)

    def voltage(T):
        return brentq(lambda V: np.log(extended_current(V, T, effects)
                                       / target), 0.4, 0.85, xtol=1e-14)
    return (voltage(T0 + h) - voltage(T0 - h)) / (2 * h)


assert abs(extended_slope(()) - slope) < 2e-7
names = ("narrowing", "ionization", "depletion", "injection", "degeneracy")
shifts = {name: extended_slope((name,)) - slope for name in names}
assert abs(shifts["narrowing"] - NARROWING / T0) < 2e-7
slope_all = extended_slope(names)
assert abs(slope_all + 2e-3) < 0.2e-3
x_dep = depletion_width(V0, T0)
peak_field = q * NA * x_dep / (EPS_R * sc.epsilon_0 * 1e-2)
drop = I0 * SERIES_R
injection_ratio = ni_squared(T0) * np.exp(V0 / (k_ev * T0)) / NA**2
loss = 1 - I0 / (saturation_current(T0) * np.expm1(V0 / (k_ev * T0)))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T0, "K")
show("Base-emitter voltage", V0, "V")
show("Varshni gap at 0 K", GAP_ZERO, "eV")
show("Varshni coefficient", VARSHNI_A * 1e3, "meV/K")
show("Varshni temperature", VARSHNI_B, "K")
show("Electron, density-of-states mass", MASS_E, "m_e")
show("Hole, density-of-states mass", MASS_H, "m_e")
show("Base doping", NA, "cm^-3")
show("Base width", WIDTH * 1e7, "nm")
show("Emitter area", AREA * 1e8, "um^2")
show("Electron mobility", MOBILITY, "cm^2/(V s)")
show("Mobility exponent m", MOB_EXP)
show("Prefactor exponent gamma", GAMMA)
show("Thermal voltage", k_ev * T0 * 1e3, "mV", ".3f")
show("Gap at 300 K", gap(T0), "eV", ".4f")
show("Gap slope at 300 K", gap_slope(T0) * 1e3, "meV/K", ".4f")
show("Tangent intercept of gap", gap(T0) - T0 * gap_slope(T0), "eV", ".4f")
show("Intrinsic density", ni_real(T0), "cm^-3", ".3e")
show("Growth of intrinsic density", ni_growth * 100, "%/K", ".2f")
show("Saturation current", saturation_current(T0), "A", ".3e")
show("Collector current", I0 * 1e6, "uA", ".3f")
show("exp(-V/Vt)", np.exp(-V0 / (k_ev * T0)), "", ".2e")
show("Term V/T", V0 / T0 * 1e3, "mV/K", "+.3f")
show("Term -Eg/(qT)", -gap(T0) / T0 * 1e3, "mV/K", "+.3f")
show("Term from gap slope", gap_slope(T0) * 1e3, "mV/K", "+.3f")
show("Term -gamma k/q", -GAMMA * k_ev * 1e3, "mV/K", "+.3f")
show("Slope from formula", slope * 1e3, "mV/K", "+.4f")
show("Slope from numerical solution", slope_num * 1e3, "mV/K", "+.4f")
show("Slope with ni frozen", frozen_ni * 1e3, "mV/K", "+.3f")
show("Slope with only gap frozen", frozen_gap * 1e3, "mV/K", "+.3f")
show("Slope change for 10x current", decade_change * 1e3, "mV/K", "+.3f")
show("Current growth at fixed voltage", current_growth * 100, "%/K", ".2f")
show("Voltage at 310 K, same current", V_warm, "V", ".4f")
for name, V, T in (("-40 C", V_cold, T_cold), ("125 C", V_hot, T_hot)):
    show(f"Voltage at {name}, same current", V, "V", ".4f")
    show(f"Slope at {name}", slope_formula(V, T) * 1e3, "mV/K", "+.3f")
    line = V0 + slope * (T - T0)
    show(f"Voltage minus 300 K tangent, {name}", (V - line) * 1e3,
         "mV", "+.2f")
show("Slope change per unit gamma", -k_ev * 1e3, "mV/K", "+.4f")
show("Assumed base gap narrowing", NARROWING * 1e3, "meV")
show("Assumed acceptor level", ACCEPTOR_LEVEL * 1e3, "meV")
for name in names:
    show(f"Slope change, {name}", shifts[name] * 1e3, "mV/K", "+.5f")
show("Slope with these five effects", slope_all * 1e3, "mV/K", "+.3f")
show("Injected electrons / base doping", injection_ratio, "", ".2e")
show("Emitter junction peak field", peak_field * 1e-6, "MV/cm", ".3f")
show("Series drop at 50 ohm", drop * 1e3, "mV", ".3f")
show("Slope change, series resistance",
     drop * (SERIES_TC - 1 / T0) * 1e3, "mV/K", "+.5f")
show("Self-heating at 1000 K/W", I0 * V0 * THERMAL_R, "K", ".4f")
show("Collector current reduction by base recombination", loss, "(fraction)", ".1e")
print("all good")
```

It prints:

```
Temperature: 300 K
Base-emitter voltage: 0.65 V
Varshni gap at 0 K: 1.17 eV
Varshni coefficient: 0.473 meV/K
Varshni temperature: 636 K
Electron, density-of-states mass: 1.09 m_e
Hole, density-of-states mass: 1.15 m_e
Base doping: 1e+17 cm^-3
Base width: 500 nm
Emitter area: 100 um^2
Electron mobility: 700 cm^2/(V s)
Mobility exponent m: 1.5
Prefactor exponent gamma: 2.5
Thermal voltage: 25.852 mV
Gap at 300 K: 1.1245 eV
Gap slope at 300 K: -0.2546 meV/K
Tangent intercept of gap: 1.2009 eV
Intrinsic density: 1.066e+10 cm^-3
Growth of intrinsic density: 8.24 %/K
Saturation current: 6.585e-17 A
Collector current: 5.471 uA
exp(-V/Vt): 1.20e-11
Term V/T: +2.167 mV/K
Term -Eg/(qT): -3.748 mV/K
Term from gap slope: -0.255 mV/K
Term -gamma k/q: -0.215 mV/K
Slope from formula: -2.0518 mV/K
Slope from numerical solution: -2.0518 mV/K
Slope with ni frozen: +2.210 mV/K
Slope with only gap frozen: -1.797 mV/K
Slope change for 10x current: +0.198 mV/K
Current growth at fixed voltage: 7.94 %/K
Voltage at 310 K, same current: 0.6294 V
Voltage at -40 C, same current: 0.7843 V
Slope at -40 C: -1.963 mV/K
Voltage minus 300 K tangent, -40 C: -2.86 mV
Voltage at 125 C, same current: 0.4435 V
Slope at 125 C: -2.152 mV/K
Voltage minus 300 K tangent, 125 C: -5.17 mV
Slope change per unit gamma: -0.0862 mV/K
Assumed base gap narrowing: 10 meV
Assumed acceptor level: 45 meV
Slope change, narrowing: +0.03333 mV/K
Slope change, ionization: +0.01692 mV/K
Slope change, depletion: -0.00516 mV/K
Slope change, injection: +0.00004 mV/K
Slope change, degeneracy: -0.00015 mV/K
Slope with these five effects: -2.006 mV/K
Injected electrons / base doping: 9.44e-04
Emitter junction peak field: 0.096 MV/cm
Series drop at 50 ohm: 0.274 mV
Slope change, series resistance: -0.00009 mV/K
Self-heating at 1000 K/W: 0.0036 K
Collector current reduction by base recombination: 2.3e-05 (fraction)
all good
```
